# Dopant Profile of a Gaussian Implant with a Sputtered, Receding Surface: a numerical check

```python
"""
Result under test: dopant profile of a Gaussian implant with a receding surface,
  C(x) = N/(2Y) * [erf((x-R+D)/(sqrt(2) s)) - erf((x-R)/(sqrt(2) s))],
  D = Y*dose/N, and its limit N/(2Y) * erfc((x-R)/(sqrt(2) s)) at high dose.
x: depth below the present surface; N: atomic density; Y: host atoms removed per ion
(where swelling is included, Y counts all atoms removed, dopant as well);
R, s: mean and standard deviation of the ion range; D: surface recession.
Internal units: nm and eV. Doses are in nm^-2 and concentrations in nm^-3.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc, erfcinv, ndtr

# Rough typical inputs for arsenic implanted into silicon
ion_energy = 40e3
R, s, Y = 30.0, 10.0, 2.5
displacement_energy = 15.0
relocation_length = 1.0
solubility_cm3 = 2e21
lattice = const.value("lattice parameter of silicon") * 1e9
N = 8 / lattice**3
CM3, CM2 = 1e21, 1e14
root2s = np.sqrt(2) * s
F = 0.5 * (1 + erf(R / root2s))


def gaussian(z):
    return np.exp(-(z - R)**2 / (2 * s**2)) / (np.sqrt(2 * np.pi) * s)


def profile(x, dose):
    shift = Y * dose / N
    return N / (2 * Y) * (erf((x - R + shift) / root2s) - erf((x - R) / root2s))


def saturated(x):
    return N / (2 * Y) * erfc((x - R) / root2s)


def profile_from_history(x, dose):
    """Add up all earlier arrivals, each at its depth on arrival."""
    return quad(lambda earlier: gaussian(x + Y * (dose - earlier) / N),
                0, dose, epsabs=1e-10, epsrel=1e-10, limit=200)[0]


def H(z):
    return z * ndtr(z / s) + s * np.exp(-z**2 / (2 * s**2)) / np.sqrt(2 * np.pi)


def retained(dose):
    return N / Y * (H(R) - H(R - Y * dose / N))


# Profile against the explicit history of arrivals
for dose in (10.0, 100.0, 1000.0, 3000.0):
    for x in (0.0, 12.0, 30.0, 47.0):
        assert abs(profile(x, dose) - profile_from_history(x, dose)) < 1e-6 * N / Y

# Symbolic transport equation and initial condition
xs, qs, Rs = sp.symbols("x q R", real=True)
ss, Ns, Ys = sp.symbols("s N Y", positive=True)
Cs = Ns / (2 * Ys) * (sp.erf((xs - Rs + Ys * qs / Ns) / (sp.sqrt(2) * ss))
                      - sp.erf((xs - Rs) / (sp.sqrt(2) * ss)))
gs = sp.exp(-(xs - Rs)**2 / (2 * ss**2)) / (sp.sqrt(2 * sp.pi) * ss)
assert sp.simplify(sp.diff(Cs, qs) - Ys / Ns * sp.diff(Cs, xs) - gs) == 0
assert sp.simplify(Cs.subs(qs, 0)) == 0

# Low-dose and high-dose limits, from the history integral
assert abs(profile_from_history(25.0, 0.1) / (0.1 * gaussian(25.0)) - 1) < 1e-3
for x in (0.0, 20.0, 40.0):
    assert abs(profile_from_history(x, 3000.0) - saturated(x)) < 1e-6 * N


def layer_simulation(final_dose, swelling):
    """Deposit atoms in material layers, then strip layers from the top."""
    cell, step = 0.25, 1.0
    host = np.full(800, N * cell)
    dopant = np.zeros(800)
    top = 0
    for _ in range(int(round(final_dose / step))):
        volume = (host + swelling * dopant) / N
        edges = np.concatenate(([0.0], np.cumsum(volume)))
        dopant += step * np.diff(ndtr((edges - R) / s))
        to_remove = Y * step / N
        while to_remove > 0:
            thickness = (host[top] + swelling * dopant[top]) / N
            fraction = min(1.0, to_remove / thickness)
            host[top] *= 1 - fraction
            dopant[top] *= 1 - fraction
            to_remove -= fraction * thickness
            if fraction == 1.0:
                host[top] = dopant[top] = 0.0
                top += 1
            else:
                break
    volume = (host + swelling * dopant) / N
    edges = np.concatenate(([0.0], np.cumsum(volume)))
    keep = volume > 1e-3
    return 0.5 * (edges[1:] + edges[:-1])[keep], dopant[keep] / volume[keep]


# Tolerance covers the finite dose step and the finite layer thickness
for dose in (300.0, 1000.0, 2600.0):
    depth, simulated = layer_simulation(dose, 0)
    assert np.max(np.abs(simulated - profile(depth, dose))) < 5e-3 * N / Y


def swollen(x):
    G = 0.5 * erfc((x - R) / root2s)
    return N * G / (Y - F + G)


depth, simulated = layer_simulation(3000.0, 1)
assert np.max(np.abs(simulated - swollen(depth))) < 5e-3 * N / Y
swollen_dose = quad(swollen, 0, R + 12 * s)[0]

# Position and height of the maximum, and its arrival at the surface
for shift in (10.0, 30.0):
    dose = shift * N / Y
    best = minimize_scalar(lambda x: -profile_from_history(x, dose),
                           bounds=(0, 60), method="bounded",
                           options={"xatol": 1e-5})
    assert abs(best.x - (R - shift / 2)) < 0.01
    assert abs(-best.fun - N / Y * erf(shift / (2 * root2s))) < 1e-6 * N
for shift, sign in ((2 * R - 5, 1), (2 * R + 5, -1)):
    dose = shift * N / Y
    rise = profile_from_history(0.1, dose) - profile_from_history(0.0, dose)
    assert sign * rise > 0

# Dose at which the surface reaches 99 percent of its limit
shift99 = R + root2s * erfcinv(0.02 * F)
dose99 = shift99 * N / Y
limit_surface = profile_from_history(0.0, 4000.0)
root99 = brentq(lambda q: profile_from_history(0.0, q) - 0.99 * limit_surface,
                300, 2000)
assert abs(root99 / dose99 - 1) < 1e-5

# Retained dose and its balance, using directly summed profiles
grid = np.linspace(0, R + 9 * s, 241)


def retained_from_history(dose):
    return simpson([profile_from_history(x, dose) for x in grid], x=grid)


for dose in (100.0, 1000.0):
    assert abs(retained_from_history(dose) / retained(dose) - 1) < 1e-5
gain = (retained_from_history(801.0) - retained_from_history(799.0)) / 2
assert abs(gain - (F - Y / N * profile_from_history(0.0, 800.0))) < 1e-4
saturated_dose = N / Y * H(R)
assert abs(quad(saturated, 0, R + 12 * s)[0] / saturated_dose - 1) < 1e-7

# Nuclear stopping from classical scattering in the universal potential
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.value("Bohr radius") * 1e9
amplitudes = np.array([0.1818, 0.5099, 0.2802, 0.02817])
decays = np.array([3.2, 0.9423, 0.4029, 0.2016])
nodes = np.cos((2 * np.arange(1, 41) - 1) * np.pi / 160)


def screening(r):
    return np.exp(-np.multiply.outer(r, decays)) @ amplitudes


def reduced_stopping(eps):
    impact = np.linspace(1e-5, 30, 801)
    transfer = []
    for b in impact:
        closest = brentq(lambda r: r * r - r * screening(r) / eps - b * b,
                         1e-12, b + 1 / eps + 1, xtol=1e-13)
        radial = (1 - screening(closest / nodes) * nodes / (closest * eps)
                  - (b * nodes / closest)**2)
        integral = np.pi / 80 * np.sum(np.sqrt((1 - nodes**2) / radial))
        angle = np.pi - 2 * b / closest * integral
        transfer.append(np.sin(angle / 2)**2)
    return eps * simpson(2 * impact * np.array(transfer), x=impact)


def stopping(z2, m2):
    z1, m1 = 33, 74.922
    radius = 0.8854 * bohr / (z1**0.23 + z2**0.23)
    eps = radius * m2 * ion_energy / (z1 * z2 * coulomb * (m1 + m2))
    reduced = reduced_stopping(eps)
    fit = np.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))
    # The published fit is itself accurate only to a few percent
    assert abs(reduced / fit - 1) < 0.06
    transfer_max = 4 * m1 * m2 / (m1 + m2)**2 * ion_energy
    return np.pi * radius**2 * transfer_max * reduced / eps


stop_si = stopping(14, 28.085)
stop_as = stopping(33, 74.922)
mean_fraction = quad(saturated, 0, R)[0] / (R * N)
stopping_rise = mean_fraction * (stop_as / stop_si - 1)
range_loss = 1 - 1 / (1 + stopping_rise)

# Collisional mixing: displacements per atom and per unit dose
displacements = 0.8 * stop_si / (2 * displacement_energy)
mixing_per_dose = displacements * relocation_length**2 / 6
L = mixing_per_dose * N / Y
rng = np.random.default_rng(4)
jumps = rng.normal(size=(20000, 30, 3))
jumps /= np.linalg.norm(jumps, axis=2)[:, :, None]
assert abs(np.var(jumps[:, :, 2].sum(axis=1)) / (30 / 3) - 1) < 0.05

# Steady state with uniform mixing, by finite differences
h = 0.05
x = np.arange(0, 150 + h / 2, h)
bands = np.zeros((3, len(x)))
bands[0, 1:] = L / h**2 + 1 / (2 * h)
bands[1] = -2 * L / h**2
bands[2, :-1] = L / h**2 - 1 / (2 * h)
bands[0, 1] = 2 * L / h**2
mixed = solve_banded((1, 1), bands, -N / Y * gaussian(x))
mixed_dose = trapezoid(mixed, x)
assert abs(mixed[0] / saturated(0.0) - 1) < 2e-3
assert abs(mixed_dose / (saturated_dose + L * saturated(0.0)) - 1) < 2e-3

print("INPUTS: As in Si, rough typical values")
print(f"ion energy = {ion_energy/1e3:.0f} keV")
print(f"mean range R = {R:.1f} nm; straggle s = {s:.1f} nm")
print(f"sputter yield Y = {Y:.2f} atoms/ion")
print(f"Si lattice parameter = {lattice:.5f} nm")
print(f"Si atomic density N = {N*CM3:.4e} cm^-3")
print(f"Gaussian fraction inside solid F = {F:.5f}")
print(f"N/Y = {N/Y*CM3:.4e} cm^-3")
print("PROFILES AT FINITE DOSE")
print("dose cm^-2 | recession nm | peak depth nm")
doses = np.array([1e15, 1e16, 1e17, 3e17]) / CM2
for dose in doses:
    shift = Y * dose / N
    print(f"{dose*CM2:.1e} | {shift:.3f} | {max(0, R-shift/2):.3f}")
print("dose cm^-2 | peak cm^-3 | surface cm^-3")
for dose in doses:
    peak = profile(max(0, R - Y * dose / (2 * N)), dose)
    print(f"{dose*CM2:.1e} | {peak*CM3:.4e} | {profile(0.0, dose)*CM3:.4e}")
print("dose cm^-2 | retained cm^-2 | retained/incident")
for dose in doses:
    kept = retained(dose)
    print(f"{dose*CM2:.1e} | {kept*CM2:.4e} | {kept/dose:.4f}")
print("SATURATION: depth nm | model cm^-3 | swollen cm^-3")
for d in (0.0, 10.0, 20.0, 30.0, 40.0, 50.0):
    print(f"{d:.0f} | {saturated(d)*CM3:.4e} | {swollen(d)*CM3:.4e}")
print(f"surface limit / N = {saturated(0.0)/N:.4f}")
print(f"99% surface: recession = {shift99:.2f} nm")
print(f"99% surface: dose = {dose99*CM2:.4e} cm^-2")
print(f"peak reaches surface: dose = {2*R*N/Y*CM2:.4e} cm^-2")
print(f"saturated retained dose = {saturated_dose*CM2:.4e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"swelling: retained dose = {swollen_dose*CM2:.4e} cm^-2")
print(f"swelling, Y now counting all atoms: dose change = {100*(swollen_dose/saturated_dose-1):.1f} %")
print(f"swelling: net/model recession = {(Y-F)/Y:.4f}")
print(f"nuclear stopping of As in Si at entry = {N*stop_si:.0f} eV/nm")
print(f"nuclear stopping per atom, As/Si target = {stop_as/stop_si:.3f}")
print(f"mean C/N from 0 to R = {mean_fraction:.3f}")
print(f"estimated path-length shortening (projected range shortens more) = {100*range_loss:.1f} %")
print(f"rough displacement energy = {displacement_energy:.0f} eV")
print(f"rough relocation length = {relocation_length:.1f} nm")
print(f"mixing length L from entry stopping = {L:.2f} nm")
print(f"mixing, entry value of L at all depths: dose change = {100*(mixed_dose/saturated_dose-1):.1f} %")
for trial in (2.0, 3.0):
    print(f"surface limit if Y = {trial:.0f}: {N*F/trial*CM3:.3e} cm^-3")
print(f"rough As solubility limit = {solubility_cm3:.0e} cm^-3")
print(f"surface limit/solubility = {saturated(0.0)*CM3/solubility_cm3:.1f}")
print("PASS")
```

Printed output:

```
INPUTS: As in Si, rough typical values
ion energy = 40 keV
mean range R = 30.0 nm; straggle s = 10.0 nm
sputter yield Y = 2.50 atoms/ion
Si lattice parameter = 0.54310 nm
Si atomic density N = 4.9940e+22 cm^-3
Gaussian fraction inside solid F = 0.99865
N/Y = 1.9976e+22 cm^-3
PROFILES AT FINITE DOSE
dose cm^-2 | recession nm | peak depth nm
1.0e+15 | 0.501 | 29.750
1.0e+16 | 5.006 | 27.497
1.0e+17 | 50.060 | 4.970
3.0e+17 | 150.181 | 0.000
dose cm^-2 | peak cm^-3 | surface cm^-3
1.0e+15 | 3.9890e+20 | 4.7799e+18
1.0e+16 | 3.9482e+21 | 9.7290e+19
1.0e+17 | 1.9730e+22 | 1.9501e+22
3.0e+17 | 1.9949e+22 | 1.9949e+22
dose cm^-2 | retained cm^-2 | retained/incident
1.0e+15 | 9.9853e+14 | 0.9985
1.0e+16 | 9.9675e+15 | 0.9968
1.0e+17 | 5.9768e+16 | 0.5977
3.0e+17 | 5.9935e+16 | 0.1998
SATURATION: depth nm | model cm^-3 | swollen cm^-3
0 | 1.9949e+22 | 1.9949e+22
10 | 1.9521e+22 | 1.9690e+22
20 | 1.6807e+22 | 1.7935e+22
30 | 9.9879e+21 | 1.2476e+22
40 | 3.1693e+21 | 4.7730e+21
50 | 4.5445e+20 | 7.4545e+20
surface limit / N = 0.3995
99% surface: recession = 53.27 nm
99% surface: dose = 1.0641e+17 cm^-2
peak reaches surface: dose = 1.1986e+17 cm^-2
saturated retained dose = 5.9935e+16 cm^-2
NEGLECTED EFFECTS
swelling: retained dose = 6.5637e+16 cm^-2
swelling, Y now counting all atoms: dose change = 9.5 %
swelling: net/model recession = 0.6005
nuclear stopping of As in Si at entry = 1201 eV/nm
nuclear stopping per atom, As/Si target = 1.423
mean C/N from 0 to R = 0.347
estimated path-length shortening (projected range shortens more) = 12.8 %
rough displacement energy = 15 eV
rough relocation length = 1.0 nm
mixing length L from entry stopping = 2.14 nm
mixing, entry value of L at all depths: dose change = 7.1 %
surface limit if Y = 2: 2.494e+22 cm^-3
surface limit if Y = 3: 1.662e+22 cm^-3
rough As solubility limit = 2e+21 cm^-3
surface limit/solubility = 10.0
PASS
```
